# Effective width of band-to-band tunnelling in a one-sided abrupt junction

## What dimensions fix

Kane's local law for band-to-band tunnelling gives the electron–hole pairs created per unit volume and time in a field of magnitude $F$:

$$G(F)=A F^2e^{-B/F}.$$

$A$ and $B$ are constants of the material. In a reverse-biased junction these pairs contribute to the dark current. Let the field fall from a peak $F_m$ at $x=0$ to zero at $x=W$, and define an effective width by

$$J=q\int_0^W G\,dx\equiv q\,G(F_m)\,W_{\rm eff}.$$

The constant $A$ cancels from $W_{\rm eff}$. What remains is one length, $W$, and two fields, $F_m$ and $B$. For a given profile shape, therefore,

$$W_{\rm eff}=W f(b),\qquad b=\frac{B}{F_m}.$$

The task is to find $f$. A uniform field would give $f=1$. A field that falls must give less, because $G$ increases with $F$.

## The linear field

Take a p⁺n junction with uniform donor density $N$ on the n side, fully depleted for $0<x<W$, and a p⁺ side doped so heavily that its own depletion layer can be neglected. Poisson's equation for the field magnitude is $dF/dx=-qN/\varepsilon$, with $F(W)=0$. Hence

$$F(x)=F_m\left(1-\frac{x}{W}\right),\qquad W=\frac{\varepsilon F_m}{qN},\qquad V_t=\int_0^WF\,dx=\frac{F_mW}{2}.$$

$V_t$ is the total potential drop, built-in plus applied.

## First pass: straighten the exponent

For $b\gg1$ only the neighbourhood of the peak should matter. There

$$\frac{B}{F}=\frac{b}{1-x/W}\simeq b+\frac{bx}{W}.$$

Hold $F^2$ at $F_m^2$ and extend the upper limit to infinity:

$$W_{\rm eff}\simeq\int_0^\infty e^{-bx/W}dx=\frac{W}{b}=W\frac{F_m}{B}.$$

This is the leading result for large $b$. The field spans $W$, but a fall of the field by the fraction $1/b$ already costs a factor that tends to $e$ at large $b$ (3.2 at $b=18.4$). The approximation still needs an error estimate.

## Second pass: the full integral

Put $y=x/W$ and divide $G$ by its peak value:

$$\frac{W_{\rm eff}}{W}=\int_0^1(1-y)^2\exp\left[b-\frac{b}{1-y}\right]dy=\int_0^1(1-y)^2\exp\left[-\frac{by}{1-y}\right]dy.$$

The substitution $t=y/(1-y)$ makes the exponent linear. It gives $1-y=1/(1+t)$ and $dy=dt/(1+t)^2$, so

$$\boxed{\frac{W_{\rm eff}}{W}=\int_0^\infty\frac{e^{-bt}}{(1+t)^4}\,dt=e^bE_4(b)}$$

where $E_4(b)=\int_1^\infty e^{-bs}s^{-4}ds$ and $s=1+t$. No approximation has been made beyond the linear field and the local law.

**Bounds.** For $t>0$, $\ln(1+t)<t$, so $e^{-4t}<(1+t)^{-4}<1$. Multiplying by $e^{-bt}$ and integrating gives

$$\frac{W}{b+4}<W_{\rm eff}<\frac{W}{b}.$$

Both bounds approach $W/b$ as $b\to\infty$, which proves the limit. The leading width is too large, and its error relative to $W_{\rm eff}$ is less than $4/b=4F_m/B$.

**Expansion.** Let $I_n=\int_0^\infty e^{-bt}(1+t)^{-n}dt$. One integration by parts gives $I_n=1/b-(n/b)I_{n+1}$. Using it twice,

$$\frac{W_{\rm eff}}{W}=\frac1b-\frac4{b^2}+\frac{20}{b^2}I_6,\qquad 0<I_6<\frac1b.$$

The remainder is positive and below $20/b^3$.

**The opposite limit.** As $b\to0$ the integral tends to $\int_0^\infty(1+t)^{-4}dt=1/3$. This is the mean of $(1-y)^2$, as it must be when the exponential no longer discriminates. It checks the algebra, though it lies outside the tunnelling regime.

Quadrature of the original integral gives $bW_{\rm eff}/W=0.728$, 0.839 and 0.962 at $b=10$, 20 and 100. The lower bound gives 0.714, 0.833 and 0.962. Thus $W/(b+4)$ is a better working formula than $W/b$ at these values.

## Where the 4 comes from

Differentiate $\ln G=\ln A+2\ln F-B/F$ at the peak, where $F'/F=-1/W$:

$$\left.\frac{d\ln G}{dx}\right|_0=-\frac2W-\frac bW=-\frac{b+2}{W}.$$

So the factor $F^2$ supplies 2 of the 4. The other 2 come from the curvature of $B/F$. The next term of $b/(1-y)$ is $by^2$, which reduces the integral by $\int_0^\infty by^2e^{-by}dy=2/b^2$.

With a prefactor $F^p$ the same substitution gives $(1+t)^{-(p+2)}$ in the integrand, so the correction is $p+2$. At $b=400$, quadrature gives $b(1-bW_{\rm eff}/W)=3.951$ for $p=2$ and 1.985 for $p=0$. The distances from 4 and 2 agree with the next terms of the two series, $20/b=0.050$ and $6/b=0.015$.

## The constants A and B

The width needs $B$, and the current needs $A$ as well. Use two bands, symmetric about midgap, whose separation at wavevector $k$ is

$$E_c-E_v=\sqrt{E_g^2+E_g\hbar^2k^2/m_r},\qquad \frac1{m_r}=\frac1{m_e}+\frac1{m_{lh}}.$$

At small $k$ this is $E_g+\hbar^2k^2/2m_r$, as required for an electron and a light hole. Along the field, the same separation follows from $H=v\hbar k\,\sigma_z+\Delta\,\sigma_x$ with $\Delta=E_g/2$ and $v=\tfrac12\sqrt{E_g/m_r}$.

The field drives $\hbar k=qFt$. In the time variable $\tau=t\sqrt{vqF/\hbar}$ the amplitudes obey

$$i\dot c_1=\tau c_1+gc_2,\qquad i\dot c_2=gc_1-\tau c_2,\qquad g^2=\frac{\Delta^2}{\hbar vqF}.$$

This is the Landau–Zener problem. Write $c_1=e^{-i\tau^2/2}u$ and $c_2=e^{i\tau^2/2}w$. Then $i\dot u=ge^{i\tau^2}w$ and $i\dot w=ge^{-i\tau^2}u$, and eliminating $w$ gives

$$\ddot u-2i\tau\dot u+g^2u=0,\qquad u=\int k^{ig^2/2-1}e^{ik\tau-ik^2/4}\,dk,$$

where $k$ is now a dimensionless integration variable. Substitution and one integration by parts confirm the solution. Let the contour run from left to right and pass below $k=0$. For $\tau\to-\infty$ the factor $e^{ik\tau}$ decays below the axis, which removes the contribution from the neighbourhood of $k=0$. The stationary point $k=2\tau$ contributes to $u$ in proportion to $1/|k|$, which also vanishes. So $u\to0$ and the system starts in state 2.

The amplitude $w\propto e^{-i\tau^2}\dot u$ comes from the stationary point $k=2\tau$, where its modulus is proportional to $|k^{ig^2/2}|=e^{-g^2\arg k/2}$. Along this contour $\arg k$ goes from $-\pi$ to 0, so $|w|$ falls by $e^{-\pi g^2/2}$. Remaining in state 2 means changing band, since the bands exchange character at $\tau=0$. The probability is

$$P=e^{-\pi g^2}=\exp\left[-\frac{\pi\sqrt{m_r}E_g^{3/2}}{2\hbar qF}\right].$$

Unitarity of the two-state evolution gives the same $P$ for the lower-to-upper transfer. For $g=1$, direct integration in time from $\tau=-30$ to 30, started in an eigenstate of one band and projected at the end on the eigenstate of the other, gives 0.04321, equal to $e^{-\pi}$ to the digits shown. The bare amplitudes converge more slowly: started from $c_2=1$, $|c_2|^2$ is still oscillating, 0.058 at $\tau=30$ and 0.043 at $\tau=30.05$.

A transverse wavevector $k_\perp$ replaces $E_g^2$ by $E_g^2+E_g\hbar^2k_\perp^2/m_r$ in $\Delta^2$, which multiplies $P$ by $e^{-\beta k_\perp^2}$ with $\beta=\pi\hbar\sqrt{E_g/m_r}/(2qF)$. The field sweeps $qF/(2\pi\hbar)$ states per unit length and time through the gap, for each spin and each $k_\perp$. Summing over two spins and $k_\perp$,

$$G=\frac{qF}{\pi\hbar}\int\frac{d^2k_\perp}{(2\pi)^2}\,Pe^{-\beta k_\perp^2}=\frac{qF}{\pi\hbar}\,\frac{P}{4\pi\beta}.$$

Inserting $\beta$ gives Kane's form with

$$A=\frac{q^2}{2\pi^3\hbar^2}\sqrt{\frac{m_r}{E_g}},\qquad B=\frac{\pi\sqrt{m_r}E_g^{3/2}}{2\hbar q}.$$

## Numbers for a GaAs junction

GaAs has a direct gap, so no phonon is needed and the two-band law applies as an approximation: an eight-band model along [001] gives $B$ within about 3% of the value below, which still moves the current by about a factor of 2 (an isotropic eight-band model with the masses below has $B$ lower by 3.7% and a total rate 2.2 times larger at 1 MV/cm). As model inputs, close to the values for GaAs, take $E_g=1.42$ eV, $m_e=0.067\,m_0$, $m_{lh}=0.08\,m_0$ and relative permittivity 12.9. Choose $N=10^{18}$ cm⁻³, $F_m=1$ MV/cm and 300 K. Then $m_r=0.0365\,m_0$, and

- $W=71.3$ nm and $V_t=\tfrac12F_mW=3.56$ V, or about 2.0 V of reverse bias with zero-temperature Fermi levels (2.1 V at 300 K) for this ideal one-sided profile;
- $A=1.42\times10^{20}$ cm⁻¹ s⁻¹ V⁻² and $B=18.4$ MV/cm, so $b=18.4$.

The leading width is $71.3/18.4=3.88$ nm. The full local width is 3.21 nm, just above the lower bound of 3.18 nm. The leading form is thus 21% too large relative to the full one, inside the limit $4/b=22\%$. About 65% of the pairs are generated within the first 3.21 nm; a pure exponential would give $1-1/e=63\%$.

The peak generation is

$$G(F_m)=1.42\times10^{20}\times(10^6)^2\times e^{-18.387}=1.47\times10^{24}\ \text{cm}^{-3}\text{s}^{-1},$$

and the local current density is

$$J=1.602\times10^{-19}\times1.47\times10^{24}\times3.21\times10^{-7}=0.076\ \text{A/cm}^2.$$

## Third pass: is the generation local?

Tunnelling takes an electron across a potential difference $E_g/q$, over a path of about $l=E_g/(qF_m)=14.2$ nm. This is longer than the width just computed. The condition $b\gg1$ justifies the leading form of the width within the local law, but not the local law itself.

To follow the path, continue the dispersion into the gap. At energy $\epsilon$ from local midgap the decay constant is

$$\kappa^2=\frac{m_r(E_g^2-4\epsilon^2)}{E_g\hbar^2}+k_\perp^2.$$

The WKB probability is $e^{-S}$ with $S=2\int\kappa\,dx$ along the path. For small $k_\perp$ it acquires the factor $e^{-\beta k_\perp^2}$, now with $\beta=\int dx/\kappa$ evaluated at $k_\perp=0$. Since $dE=qF\,dx$, the earlier sum becomes

$$J=\frac{q}{4\pi^2\hbar}\int dE\,\frac{e^{-S(E)}}{\beta(E)}.$$

Set $\epsilon=\tfrac12E_g\sin\theta$ and $dx=d\epsilon/(qF)$:

$$S=\frac{\sqrt{m_r}E_g^{3/2}}{\hbar}\int_{-\pi/2}^{\pi/2}\frac{\cos^2\theta}{qF}\,d\theta,\qquad
\beta=\frac{\hbar}{2}\sqrt{\frac{E_g}{m_r}}\int_{-\pi/2}^{\pi/2}\frac{d\theta}{qF}.$$

In a uniform field these return $B/F$ and the earlier $\beta$. In a slowly varying field the even weights select, to first order, the value of $1/F$ at the middle of the path. The local law therefore survives if each pair is assigned to its path's midpoint, taken below as the point where the energy crosses midgap ($\epsilon=0$).

A path must start inside the depletion layer, because the p⁺ region beyond it is flat. No midpoint lies within about $l/2$ of the edge, so the local integral has counted generation there that does not occur. The relative loss is, to first order,

$$\frac{J_{\rm local}-J}{J_{\rm local}}\simeq\frac{l}{2W_{\rm eff}}\simeq\frac{bE_g}{4qV_t},$$

where the last form uses $l/W=E_g/(2qV_t)$ and $W_{\rm eff}\simeq W/b$. The leading width $W/b$ therefore needs $qV_t\gg bE_g/4$ in addition to $b\gg1$. A one-sided GaAs junction does not meet this well while tunnelling is measurable. With rough local ionization coefficients, $4qV_t/(bE_g)$ at avalanche breakdown falls only from 3.3 to 1.3 as $N$ goes from $10^{16}$ to $3\times10^{17}$ cm⁻³, where the nonlocal current is 0.7 to 0.4 of the local one. It reaches 13 at $10^{15}$ cm⁻³, where the current is about $10^{-20}$ A/cm². These values use $1.9\times10^5e^{-(0.575/F)^{1.82}}$ cm⁻¹ for electrons and $2.2\times10^5e^{-(0.657/F)^{1.75}}$ cm⁻¹ for holes, with $F$ in MV/cm. With $3\times10^5e^{-(0.685/F)^{1.6}}$ cm⁻¹ for both carriers they become 3.0 to 1.1, 0.7 to 0.3, 12 and $10^{-21}$ A/cm².

**Limit of a wide junction.** Keep $F_m$ at 1 MV/cm and make $W$ 300 times larger. The WKB integral then lies 0.735% below the local current, and $l/(2W_{\rm eff})$ is 0.738%. Both ignore the longer path at finite $k_\perp$, which raises the loss to 0.76%. This junction tests the mathematics; it is not a proposed device.

**The actual junction.** Here $l/(2W_{\rm eff})=2.2$, and a loss above 100% means that the first-order formula has failed. The WKB integral gives $4.8\times10^{-3}$ A/cm², which is 0.064 of the local current. The ratio rises to 0.066 if the two bands are given their unequal masses and to 0.070 with an isotropic eight-band $\kappa$. Within the symmetric two-band model the value is good to about 7%: keeping the full $k_\perp$ dependence of the path gives $4.5\times10^{-3}$ A/cm², and solving the two-band equation without WKB gives $5.1\times10^{-3}$ A/cm². Removing the missing midpoints from the local integral, without expanding in $l$, gives 0.075 of the local current when the cut is made at the midgap point of the edge path, 7.5 nm. The number is sensitive to that choice: a cut at $l/2=7.1$ nm gives 0.088, and one at the geometric middle of the 16.0 nm edge path gives 0.062.

The WKB value is lower than 0.075 for a reason visible in the integrals: as a function of potential, $1/F\propto(1-V/V_t)^{-1/2}$ is convex, so its average over the path exceeds its midpoint value. Both $S$ and $\beta$ are then larger than the midpoint rule assumes.

An effective width can still be defined, by dividing $J/q$ by the WKB generation per unit length of starting point at the edge. It is 2.27 nm, against 3.21 nm locally. The width has changed by a factor 0.71 and the current by 0.064, so the generation at the edge has fallen to about $0.064/0.71=0.09$ of its local value. Most of the error thus lies in the peak rate, not in the width.

## The real device

A heavily doped GaAs p⁺n diode can be made, and with $2\times10^{19}$ cm⁻³ acceptors it reaches the peak field assumed here at about 2.3 V reverse bias, once the potential dropped on the p⁺ side and in the carrier tails is counted. At 2.0 V the field is 0.96 MV/cm and the nonlocal current about four times smaller. The locality assumption moves the current most among the effects sized for band-to-band tunnelling, by a factor of about 16 downward for the ideal one-sided profile and about 8 to 9 once the depletion layer of the p⁺ side is included (see below). The local 0.076 A/cm² is therefore not a prediction of the dark current.

Traps open a parallel channel. For midgap traps with electron and hole lifetimes $\tau_0$, the thermal generation rate in a depleted layer is $n_i/(2\tau_0)$. With rough values $n_i=2\times10^6$ cm⁻³ and $\tau_0=1$ ns this gives $1.1\times10^{-9}$ A/cm². In a field, a carrier may be lifted thermally through part of the trap depth $E_t=E_g/2$ and tunnel through the rest. Adding the Boltzmann weight and the triangular-barrier transparency for each remaining barrier $\eta$ multiplies the rate by $1+\Gamma$, with

$$\Gamma=\int_0^{E_t}\frac{d\eta}{k_BT}\exp\left[\frac{\eta}{k_BT}-\frac{4\sqrt{2m_e}\,\eta^{3/2}}{3\hbar qF}\right].$$

Integrated over the layer, with the electron mass used for both carriers, this gives $5.0\times10^{-3}$ A/cm², about equal to the nonlocal band-to-band current. The near equality depends on the chosen lifetime, since the trap current varies as $1/\tau_0$, and on the barrier model: a hole mass of $0.08\,m_0$ gives $2.8\times10^{-3}$ A/cm², one of $0.5\,m_0$ gives $1.4\times10^{-7}$ A/cm², and the two-band decay constant for both carriers gives $1.7\times10^{-2}$ A/cm². At the peak field the integrand grows all the way to $\eta=E_t$, so the emission there is mainly direct tunnelling from the trap level. This estimate also uses the local field and is an order of magnitude at best: following the tunnelling paths in the one-sided potential lowers it to about $1.4\times10^{-3}$ A/cm².

The remaining effects, sized for the same junction, are these:

- **Filled and empty states.** Holes fill the top 51 meV of the valence band at an acceptor density of $2\times10^{19}$ cm⁻³ (zero-temperature estimate). At zero temperature no electrons are available there, which removes about 20% of the nonlocal current. At 300 K the Fermi level lies only about 37 meV below the band top, and with the thermal occupation and the transverse energy counted the loss is about 12%. Blocking by electrons on the n side is negligible.
- **Finite p⁺ doping.** The p⁺ side has its own linear field of width $WN/N_A$, where $N_A$ is the acceptor density. In the local model this adds $N/N_A=5\%$. In the nonlocal model it matters far more. At $N_A=2\times10^{19}$ cm⁻³ the layer is 3.6 nm wide and drops about 0.18 V, so paths can start inside it and their midpoints move toward the peak. At the same $F_m$ the nonlocal current roughly doubles, to about $9\times10^{-3}$ A/cm². These values assume full depletion; with the mobile holes kept at 300 K the drop is 0.21 V and the current $9.6\times10^{-3}$ A/cm².
- **Heavy holes.** The two-band law does not describe them. Putting a mass of $0.5\,m_0$ into it gives 0.7% of the light-hole current, but at $k_\perp=0$ the heavy-hole band does not couple to the conduction band at all. It contributes through mixing at finite $k_\perp$. In an isotropic eight-band model in a uniform 1 MV/cm, states that start as heavy holes give about 20% of the rate from the other valence bands, and the total is about 15% above the WKB rate of the light branch alone.
- **Impact ionization.** If an electron must gain at least one gap of energy after tunnelling, rough ionization coefficients give about 0.03 further events for the path that starts at the edge and about 0.013 averaged over all paths. The number depends strongly on the threshold: it is below 0.004 for 1.25 gaps and about 0.2 with no threshold, counting the electron's own events only; the secondary pairs then multiply as well and bring the edge path to between 0.33 and 0.45 further pairs, depending on the coefficients.
- **Gap changes.** At fixed $F_m$, $W$ and masses, a gap smaller by 50 meV raises the local current 2.8 times. Warming by 50 K, with a rough gap slope of −0.45 meV/K, raises it 1.6 times. If $m_r$ scales with the gap, these factors become 3.8 and 1.8; for the nonlocal current at fixed masses they are 3.5 and 1.8. The masses matter on their own: $m_{lh}=0.09\,m_0$, the value along [001], multiplies the local current by 0.62, and $m_e=0.063\,m_0$ multiplies it by 1.36.

The local width also needs a junction abrupt on the scale of $W_{\rm eff}$: at the same total potential, grading the doping over 3.2 nm widens it from 3.4 nm (p⁺ layer included) to 4.0 nm. The nonlocal current is less sensitive, falling by 5% for that grading and by about 25% for 10 nm. At $10^{18}$ cm⁻³ the mean donor spacing $N^{-1/3}$ is 10 nm, already larger than that width, so the smooth field is itself an average. The resulting scatter in the local rate is not estimated here.

## Numbers as computed

```
GaAs gap (rough): 1.42 eV
masses e, lh, hh (rough): 0.067, 0.08, 0.5 m0
reduced mass e-lh: 0.0365 m0
relative permittivity (rough): 12.9
temperature: 300 K
donor density N: 1.0e+18 cm^-3
acceptor density: 2.0e+19 cm^-3
peak field Fm: 1.00 MV/cm
depletion width W: 71.29 nm
total potential drop Vt: 3.564 V
reverse bias (T=0 Fermi levels): 2.04 V
A: 1.422e+20 cm^-1 s^-1 V^-2
B: 18.387 MV/cm
b = B/Fm: 18.387
peak generation: 1.472e+24 cm^-3 s^-1
leading width W Fm/B: 3.877 nm
exact local Weff: 3.208 nm
lower bound W/(b+4): 3.185 nm
leading width too large by: 20.8 %
share generated within Weff: 64.8 %
local current, exact width: 7.565e-02 A/cm^2
local current, leading width: 9.142e-02 A/cm^2
b=5: b Weff/W = 0.5810, b/(b+4) = 0.5556
b=10: b Weff/W = 0.7278, b/(b+4) = 0.7143
b=20: b Weff/W = 0.8388, b/(b+4) = 0.8333
b=50: b Weff/W = 0.9272, b/(b+4) = 0.9259
b=100: b Weff/W = 0.9619, b/(b+4) = 0.9615
b(1-b Weff/W) at b=400, F^2: 3.951
same, constant prefactor: 1.985
two-level transfer, numerical: 0.04321
two-level transfer, formula: 0.04321
tunnelling path l: 14.20 nm
l/(2 Weff): 2.213
nonlocal WKB current: 4.824e-03 A/cm^2
nonlocal/local current: 0.0638
midpoint estimate of that ratio: 0.0753
nonlocal effective width: 2.266 nm
300 W junction, nonlocal loss: 0.735 %
300 W junction, l/(2 Weff): 0.738 %
n_i, lifetime (rough): 2e+06 cm^-3, 1 ns
thermal trap current: 1.14e-09 A/cm^2
trap-assisted current: 4.98e-03 A/cm^2
ionizations per electron: 0.0264
Fermi depth n, p side: 54, 51 meV
nonlocal current blocked, p side: 20.3 %
nonlocal current blocked, n side: 6.3e-11 %
added by p+ depletion layer: 5.0 %
heavy-hole/light-hole current: 0.0069
local current factor, gap -50 meV: 2.79
gap slope (rough): -0.45 meV/K
local current factor, +50 K: 1.59
```
